# Threshold misfit for the first dislocation in a Frank–van der Merwe chain

## 1. Definitions and conventions

A row of film atoms, numbered by \(n\), lies on a rigid substrate of period \(a\). Neighbouring atoms are joined by harmonic springs of stiffness \(k\) (N/m) and natural length \(b\). The misfit is the length

\[
\delta=b-a ,\qquad f=\delta/a ,
\]

where \(f\) is the relative misfit. We take \(\delta>0\), a film with the larger natural period; the case \(\delta<0\) follows by reversing the sign of every displacement.

Atom \(n\) sits at \(x_n=na+u_n\), so \(u_n\) is its displacement from trough \(n\). Its substrate energy is \(V[1-\cos(2\pi u_n/a)]\). The amplitude is \(V\); the hill between two troughs is \(2V\) high.

The extension of a spring is \(x_{n+1}-x_n-b=u_{n+1}-u_n-\delta\), and the energy of the row is

\[
E=\sum_n\left[\frac k2(u_{n+1}-u_n-\delta)^2+V\left(1-\cos\frac{2\pi u_n}{a}\right)\right].
\]

If \(u\) changes little from one site to the next, \(n\) may be treated as continuous. With \(u'=du/dn\), which is a length,

\[
E=\int dn\left[\frac k2(u'-\delta)^2+V\left(1-\cos\frac{2\pi u}{a}\right)\right].
\]

In the commensurate state every atom away from the ends lies in its own trough, \(u=0\). A misfit dislocation is a region where \(u\) rises by \(a\): beyond it each atom lies one trough further on, and the film has spread over one extra trough.

The result to be derived is that, in a long chain at zero temperature, the first dislocation lowers the energy when

\[
\delta>\delta_c=\frac4\pi\sqrt{\frac Vk},\qquad\text{that is}\qquad f>f_c=\frac{4}{\pi a}\sqrt{\frac Vk}.
\]

Since \(V/k\) has the unit m², the expression \((4/\pi)\sqrt{V/k}\) is a misfit in length per atom. The relative misfit needs the further division by \(a\).

## 2. Where the misfit enters

Expanding the square gives \((u'-\delta)^2=u'^2-2\delta u'+\delta^2\). The middle term integrates to the end values, so for \(N\) sites

\[
E=\frac{Nk\delta^2}{2}+F-k\delta\,[u_{\rm right}-u_{\rm left}],
\]

\[
F=\int dn\left[\frac k2u'^2+V\left(1-\cos\frac{2\pi u}{a}\right)\right].
\]

The first term is the same for all states. \(F\) is never negative and does not contain the misfit. The misfit acts only through the total rise of \(u\), and each dislocation gains \(k\delta a\) whatever its shape.

## 3. The least cost of a dislocation

Use \(1-\cos(2\pi u/a)=2\sin^2(\pi u/a)\) and complete the square:

\[
\frac k2u'^2+2V\sin^2\frac{\pi u}{a}
=\frac12\left(\sqrt k\,u'-2\sqrt V\left|\sin\frac{\pi u}{a}\right|\right)^2
+2\sqrt{kV}\left|\sin\frac{\pi u}{a}\right|u' .
\]

The square is not negative. Dropping it leaves a lower bound in which \(u'\,dn=du\), so the bound depends on the end points alone. For a rise from \(0\) to \(a\),

\[
F\ge2\sqrt{kV}\int_0^a\sin\frac{\pi u}{a}\,du
=2\sqrt{kV}\,\frac{2a}{\pi}
=\frac{4a\sqrt{kV}}{\pi}\equiv E_s .
\]

The integrand has period \(a\), so a rise by \(ma\) costs at least \(mE_s\).

The bound is reached when the square vanishes everywhere:

\[
u'=2\sqrt{\frac Vk}\,\sin\frac{\pi u}{a}.
\]

Separating variables and using \(\int du/\sin(\pi u/a)=(a/\pi)\ln\tan(\pi u/2a)\), with the centre \(u=a/2\) placed at \(n=0\), we obtain

\[
u(n)=\frac{2a}{\pi}\arctan e^{n/l},\qquad l=\frac{a}{2\pi}\sqrt{\frac kV}.
\]

The length \(l\), counted in sites, is the core width. A stiff film on a weak potential has a wide core, and the continuum step requires \(l\gg1\). The vanishing square also says that elastic and substrate energy are equal at every point of the profile, so each supplies \(E_s/2\).

## 4. The threshold

A long free chain relaxes near its two ends. A dislocation many core widths from either end leaves that relaxation unchanged, apart from terms that fall off exponentially with distance. The end energy therefore cancels when the states with and without the dislocation are compared:

\[
\Delta E=E_s-k\delta a=\frac{4a\sqrt{kV}}{\pi}-k\delta a .
\]

This is negative when \(\delta>4\sqrt{kV}/(\pi k)=(4/\pi)\sqrt{V/k}=\delta_c\). Since \(E_s=k\delta_ca\), the same relation reads

\[
\Delta E=E_s\left(1-\frac{\delta}{\delta_c}\right).
\]

No group of dislocations becomes favourable earlier. By the bound, \(m\) of them change the energy by at least \(m(E_s-k\delta a)\), which is positive for every \(m\ge1\) below \(\delta_c\). Dislocations of the opposite sign cost \(E_s\) each and also lose \(k\delta a\).

The scaling has a simple reading. A core of \(l\) sites costs about \(ka^2/l\) in elastic energy and \(Vl\) in substrate energy. The best compromise is of order \(a\sqrt{kV}\), while the gain is \(k\delta a\); setting the two equal gives \(\delta_c\sim\sqrt{V/k}\).

If a film of \(h\) equal layers strains uniformly through its thickness, \(k\) becomes \(hk\) and \(\delta_c\) falls as \(1/\sqrt h\). This gives a critical thickness for a given misfit. It holds while the film is thin compared with the core width and its layers are bound to each other much more firmly than to the substrate. In a van der Waals stack, where each interface has the same weak potential, the layers shift against each other inside the core; with the values of section 8 the threshold is then 0.68, 0.54 and 0.45 of \(\delta_c\) for \(h=2,3,4\), below the rule's 0.71, 0.58 and 0.50.

## 5. Favourable is not the same as free to enter

A dislocation can enter at a free end. Hold the right end at displacement \(w\), with \(0\le w\le a\), and let the rest of the chain relax towards \(u=0\) in the interior. The bound of section 3, taken from \(0\) to \(w\), is again reached, and the end energy is

\[
g(w)=2\sqrt{kV}\int_0^w\sin\frac{\pi u}{a}\,du-k\delta w
=\frac{2a\sqrt{kV}}{\pi}\left(1-\cos\frac{\pi w}{a}\right)-k\delta w .
\]

Its derivative vanishes when

\[
\sin\frac{\pi w}{a}=\frac{\delta}{\delta_s},\qquad
\delta_s=2\sqrt{\frac Vk}=\frac\pi2\,\delta_c .
\]

Let \(\theta=\arcsin(\delta/\delta_s)\). The roots are \(w_1=a\theta/\pi\) and \(w_2=a-w_1\). The second derivative is proportional to \(\cos(\pi w/a)\), so \(w_1\) is a minimum, the relaxed end, and \(w_2\) is a maximum, the top of the entry barrier. The barrier height is

\[
B_{\rm in}=g(w_2)-g(w_1)
=\frac{4a\sqrt{kV}}{\pi}\cos\theta-k\delta a\left(1-\frac{2\theta}{\pi}\right)
=E_s\left[\cos\theta-\frac{\delta}{\delta_c}\left(1-\frac{2\theta}{\pi}\right)\right].
\]

At zero misfit it equals \(E_s\). At \(\delta_c\), where \(\sin\theta=2/\pi\), it is still \(0.21\,E_s\). At \(\delta_s\) the minimum and maximum merge and the barrier is gone. Between \(\delta_c\) and \(\delta_s\) a chain without dislocations is metastable.

The barrier for leaving follows by subtracting \(\Delta E\), the energy of the state with the dislocation inside. With \(\delta/\delta_c=(\pi/2)\sin\theta\),

\[
B_{\rm out}=B_{\rm in}-(E_s-k\delta a)=E_s(\cos\theta+\theta\sin\theta-1).
\]

Its derivative with respect to \(\theta\) is \(E_s\,\theta\cos\theta\), positive for \(0<\theta<\pi/2\). A dislocation already present is thus held in by a barrier at any positive misfit in this range, even below \(\delta_c\), and the barrier shrinks to zero with the misfit. The number of dislocations can therefore depend on the history of the film where these barriers are large compared with \(k_BT\). At small misfit \(B_{\rm out}\approx E_s\theta^2/2\), which for the values of section 8 at 0.2 % is only 2.7 meV per row.

## 6. Beyond the threshold

Above \(\delta_c\) further dislocations lower the energy until their repulsion offsets the gain. This section finds the state of lowest energy; whether a chain reaches it depends on the barriers of section 5. Away from the ends the stationary profiles obey \(ku''=(2\pi V/a)\sin(2\pi u/a)\). Multiplication by \(u'\) and integration give

\[
\frac k2u'^2=V\left(1-\cos\frac{2\pi u}{a}\right)+C .
\]

For \(C>0\) the slope never vanishes and the profile is a regular row of dislocations. Define

\[
P(C)=\int_0^a\frac{du}{u'},\qquad J(C)=\int_0^a ku'\,du ,
\]

where \(P\) is the spacing in sites. Differentiating the first integral at fixed \(u\) gives \(k\,\partial u'/\partial C=1/u'\), hence \(dJ/dC=P\), while \(dP/dC<0\).

By the first integral, the integrand of \(F\) is \(ku'^2-C\), so one dislocation of the row costs \(J-CP\). Its derivative is \(P-P-C\,dP/dC=-C\,dP/dC>0\). Closer dislocations cost more each, which is the repulsion.

Including the misfit gain, the energy per site, apart from the constant \(k\delta^2/2\), is

\[
\varepsilon=\frac{J-CP-k\delta a}{P}=\frac{J-k\delta a}{P}-C,
\qquad
\frac{d\varepsilon}{dC}=-\frac{J-k\delta a}{P^2}\,\frac{dP}{dC}.
\]

Since \(dP/dC<0\), \(\varepsilon\) falls while \(J<k\delta a\) and rises afterwards. Its minimum is at

\[
J(C)=k\delta a .
\]

\(J\) increases from \(J(0)=E_s\), so a solution exists only for \(\delta>\delta_c\). As \(\delta\to\delta_c\) from above, \(C\to0\) and \(P\to\infty\): the equilibrium density of dislocations starts from zero. For \(\delta\gg\delta_c\) the constant \(C\) dominates, \(u'\approx\delta\), and \(P\approx a/\delta=1/f\), the spacing of two unmodulated lattices.

## 7. Corrections to the ideal chain

**Discrete sites.** About the middle of a spring, \(u_{n+1}-u_n=u'+u'''/24+\dots\), whose square is \(u'^2+u'u'''/12+\dots\). Integration by parts turns the correction to the energy into

\[
\Delta F=-\frac{k}{24}\int u''^2\,dn .
\]

To first order the old profile may be used, because it makes \(F\) stationary. It has \(u''=-(a/\pi l^2)\,\mathrm{sech}(n/l)\tanh(n/l)\), and \(\int\mathrm{sech}^2s\,\tanh^2s\,ds=2/3\), so

\[
\Delta F=-\frac{k}{24}\,\frac{a^2}{\pi^2l^3}\,\frac23=-\frac{ka^2}{36\pi^2l^3}.
\]

From \(\sqrt{kV}=ka/(2\pi l)\) we have \(E_s=2ka^2/(\pi^2l)\), and therefore \(\Delta F/E_s=-1/(72l^2)\). The gain \(k\delta a\) is unchanged, so \(\delta_c\) falls by the same fraction.

**A compliant lower layer.** Let the lower layer have the same stiffness and displacement \(u_2\), the upper one \(u_1\), with substrate energy depending on \(u=u_1-u_2\). With \(\bar u=(u_1+u_2)/2\), the elastic energy per site is

\[
\frac k2(u_1'-\delta)^2+\frac k2u_2'^2=\frac k4(u'-\delta)^2+k\left(\bar u'-\frac\delta2\right)^2 .
\]

If the pair is free, the last term relaxes to zero. What remains is the original problem with \(k\) replaced by \(k/2\), and \(\delta_c\) rises by \(\sqrt2\).

**Heat.** Near a trough the substrate acts as a spring \(K=V(2\pi/a)^2\). A wave of phase \(q\) per site has stiffness \(K+2k-2k\cos q\), and equipartition gives

\[
\langle u^2\rangle=\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,\frac{k_BT}{K+2k-2k\cos q}=\frac{k_BT}{\sqrt{K^2+4kK}} .
\]

Averaging the cosine over this Gaussian motion multiplies \(V\) by \(\exp[-(2\pi/a)^2\langle u^2\rangle/2]\). This is a one-pass estimate for an isolated row; coupling to neighbouring rows reduces the motion. It describes only the smoothing of the potential and leaves out the entropy of placing dislocations along the row. Because of that entropy, an isolated row at \(T>0\) holds some dislocations of both signs at any misfit, with an excess of the sign the misfit favours, and their number rises smoothly instead of starting at a sharp threshold.

## 8. Worked example: a dichalcogenide bilayer

Consider one transition-metal dichalcogenide layer grown from the vapour on another, with one site per unit cell along a row. Take the round values \(a=0.32\) nm, \(k=110\) N/m, \(V=20\) meV and a growth temperature of 1000 K. Then \(\sqrt{V/k}=5.397\) pm, and

\[
\delta_c=\frac4\pi(5.397\ \text{pm})=6.87\ \text{pm},\qquad
f_c=\frac{6.87\ \text{pm}}{320\ \text{pm}}=2.15\,\% .
\]

The core width is \(l=320/(2\pi\times5.397)=9.44\) sites, or 3.02 nm. The discreteness correction \(-1/(72l^2)\) is \(-1.56\times10^{-4}\) of \(f_c\), so the continuum is a good description here.

The dislocation energy is \(E_s=k\delta_ca=1.51\) eV per row. The entry barrier at threshold is \(0.2105\,E_s=0.318\) eV per row, against \(k_BT=86.2\) meV. Entry without a barrier begins at \(\delta_s=10.79\) pm, or 3.37 %.

Two rough misfits lie on either side of \(f_c\):

- At 0.2 %, roughly the size of the misfit of WSe₂ on MoSe₂ (there the film has the smaller bulk period, the mirror case \(\delta<0\)), \(\Delta E=1.510(1-0.2/2.148)=1.37\) eV per row. The model keeps the layer commensurate.
- At 4 %, roughly the case of MoSe₂ on MoS₂, \(\Delta E=1.510(1-4/2.148)=-1.30\) eV per row for the first dislocation. The model fills the layer with dislocations.

For the second case, solving \(J(C)=k\delta a\) by numerical quadrature and root bracketing gives a spacing of 25.4 sites. These film atoms spread over one extra trough, 26.4 in all, so the distance between dislocations is \(26.4\,a=8.45\) nm. This is close to the unmodulated value \(1/f=25.0\) sites, or \(26\,a=8.32\) nm: at this misfit the cores overlap strongly.

## 9. How far the example can be trusted

The stiffness and potential are rough values for this class of materials, and the potential is the less certain. The following changes are made one at a time, the other inputs being held fixed.

- Halving or doubling \(V\) moves \(f_c\) to 1.52 % or 3.04 %.
- A free lower layer of equal stiffness raises \(f_c\) to 3.04 %.
- Thermal motion at 1000 K has an estimated rms value of 24.3 pm and multiplies \(V\) by 0.892 in the harmonic one-pass estimate; the full anharmonic row gives 25.1 pm and 0.886. Put into the zero-temperature formula, this lowers \(f_c\) to 2.03 %; it is a measure of the smoothing alone, not a sharp threshold at 1000 K. An isolated row at that misfit already holds one dislocation per about 73 sites.
- An expansion difference of roughly \(10^{-6}\) per K over 700 K of cooling changes the misfit itself by 0.07 %.

None of these alone changes the sign of \(\Delta E\) at either misfit. Doubling \(V\) or freeing the lower layer does move \(\delta_s\) to 4.77 %, so entry at 4 % then meets a barrier of 0.13 eV or 0.07 eV per row. Doubling \(V\) and freeing the lower layer together, however, give \(f_c=4.30\,\%\), and the layer with 4 % misfit would then stay commensurate. The verdict at 0.2 % is safe against the changes listed; the one at 4 % depends on the potential and on how the lower layer is supported.

A real layer is also two-dimensional. Atoms can slide around the hills of the potential instead of along a straight row, a dislocation may split into partials, and misfit in two directions calls for a network of lines. An equal misfit in both directions also raises the gain of the first line by \(1+\nu\), with \(\nu\) the in-plane Poisson ratio; for a rough \(\nu=0.23\) this alone lowers \(f_c\) from 2.15 % to 1.75 %. The layer may also buckle. The factor of two in \(V\) only shows how sensitive the threshold is. It is not a bound on these effects: a path around the hills can lower the cost of a dislocation by more than halving \(V\) does (in a single-harmonic hexagonal potential with two equal stackings and the same straight-row hill, two partials cost \(0.54\,E_s\), against \(0.71\,E_s\)), and the network and the buckling are not covered at all. Nor does the barrier per row give an entry rate, because a line crossing many rows can enter a part at a time.

Numbers in the example were calculated in double precision.
